\section*{Capture-zone areas for islands on a surface: from nucleation to the generalised Wigner surmise}

I want the distribution of capture-zone areas for a model of Ge islands nucleating on Si$(0\,0\,1)$. The capture zone of an island is the surface region whose adatoms that island collects. The zones tile the surface. For a zone of area $A$ I write
\begin{equation}
s=\frac{A}{\langle A\rangle},\qquad \langle s\rangle=1,
\end{equation}
where the average runs over zones, each counted once. $P(s)\,ds$ is the fraction of zones between $s$ and $s+ds$.

\subsection*{Premises}

\begin{enumerate}
\item Adatoms arrive with uniform flux $F$ and diffuse with constants $D_x$ and $D_y$ along two perpendicular axes. They do not desorb. Their density $n$ is quasi-steady, vanishes at the island edge and has no flux through the zone boundary. I leave the adatoms consumed by nucleation out of this balance.
\item At a given moment all zones, with their islands, are scaled copies of one shape in one orientation.
\item A cluster of $i$ adatoms is critical: one more adatom makes it a stable island. Critical clusters are dilute and in local equilibrium with the adatoms, at fixed temperature.
\item I follow one zone as islands are added, and when it fragments I continue with one fragment. Its scaled area obeys a Langevin equation with white noise of constant strength and a drift made of a nucleation part and a confinement part.
\item Under noise and the nucleation part alone, zones of size $s$ would have a statistical weight proportional to a nucleation rate $w(s)$.
\item The confinement by neighbouring zones is a drift towards small $s$, linear in $s$.
\end{enumerate}

Premises 4 to 6 are a closure: I postulate them and do not derive them from the deposition equations.

\subsection*{Nucleation rate of one zone}

The adatom balance is
\begin{equation}
D_x\frac{\partial^2 n}{\partial x^2}+D_y\frac{\partial^2 n}{\partial y^2}=-F .
\end{equation}
Let $n_1(\xi,\eta)$ solve it in a zone of unit scale. In the copy enlarged by a factor $L$, the function $n(x,y)=L^2n_1(x/L,y/L)$ solves the same equation, because two derivatives remove the factor $L^2$. It also meets the same boundary conditions. Since $A\propto L^2$, the density at corresponding points is proportional to $A$.

An explicit zone shows the prefactor. I take an ellipse with semi-axes $L$ and $L\sqrt{D_y/D_x}$, and a concentric island smaller by the factor $\rho<1$. With
\begin{equation}
u^2=\frac{1}{L^2}\left(x^2+\frac{D_x}{D_y}y^2\right),\qquad A=\pi L^2\sqrt{\frac{D_y}{D_x}},
\end{equation}
the solution is
\begin{equation}
n=\frac{FL^2}{4D_x}\,g(u)=\frac{FA}{4\pi\sqrt{D_xD_y}}\,g(u),\qquad g(u)=2\ln\frac{u}{\rho}-u^2+\rho^2 .
\end{equation}
To check it, I stretch $y$ by $\sqrt{D_x/D_y}$, which turns the left side of the balance into $D_x$ times an isotropic Laplacian. The logarithm is harmonic away from the centre, and the Laplacian of $-u^2$ is $-4/L^2$, so the result is $-F$. Further, $g(\rho)=0$, and $g'(u)=2(1/u-u)$ vanishes at the boundary $u=1$.

By premise 3, mass action makes the density of critical clusters proportional to $n^i$. Each captures adatoms at a rate proportional to $n$. The nucleation rate per unit area is therefore $\kappa n^{i+1}$, with $\kappa$ independent of position. An elliptical shell has area $A\,d(u^2)$, so the rate of the whole zone is
\begin{equation}
W(A)=2\kappa\left(\frac{F}{4\pi\sqrt{D_xD_y}}\right)^{i+1}A^{i+2}\int_\rho^1 u\,g(u)^{i+1}\,du .
\end{equation}
The integral is the same for all zones, as $\rho$ is common to them. For another common shape the integral changes and the power of $A$ stays, by the scaling argument above.

\subsection*{The exponent}

Premise 5 still needs a choice of rate. I see two readings.

\begin{itemize}
\item Mean field: $w$ is the rate per unit area, $W/A\propto s^{i+1}$.
\item Whole zone: $w$ is the rate at which the zone is hit by a nucleation event, $W\propto s^{i+2}$.
\end{itemize}

Both have the form $w\propto s^\beta$, with
\begin{equation}
\beta=i+1\ \text{(mean field)},\qquad \beta=i+2\ \text{(whole zone)} .
\end{equation}
The extra power is the area that the zone offers for nucleation. Fragmentation happens to a zone as a whole, so I adopt $\beta=i+2$ and keep the mean-field value for comparison.

\subsection*{Fokker--Planck equation}

I write premise 4 as
\begin{equation}
\frac{ds}{dt}=v(s)+\zeta(t),\qquad \langle\zeta(t)\zeta(t')\rangle=2\,\delta(t-t')\,K,
\end{equation}
with $\langle\zeta\rangle=0$ and $K>0$. The noise strength does not depend on $s$, so the It\^o and Stratonovich conventions give the same equation:
\begin{equation}
\frac{\partial P}{\partial t}=-\frac{\partial J}{\partial s},\qquad J=vP-K\frac{\partial P}{\partial s}.
\end{equation}

Premise 5 fixes the nucleation part $v_{\mathrm n}$. The current must vanish for $P\propto w$ when this part acts alone, hence
\begin{equation}
v_{\mathrm n}=K\frac{d\ln w}{ds}=\frac{K\beta}{s}.
\end{equation}
The prefactor of $w$ has dropped out. This drift points away from $s=0$. With premise 6 written as $-2bsK$, $b>0$, the total is
\begin{equation}
v(s)=K\left(\frac{\beta}{s}-2bs\right).
\end{equation}

In the scaling state $P$ does not change with time, so $J$ is constant in $s$. The followed zone does not leave through $s=0$, so this constant is zero. Then
\begin{equation}
\frac{d\ln P}{ds}=\frac{\beta}{s}-2bs
\quad\Longrightarrow\quad
P(s)=a\,s^\beta e^{-bs^2}.
\end{equation}
The maximum lies where the drift vanishes, at $s_{\mathrm m}=\sqrt{\beta/(2b)}$.

\subsection*{Fixing $a$ and $b$}

For $q>-1$ the substitution $t=bs^2$ gives
\begin{equation}
\int_0^\infty s^q e^{-bs^2}\,ds=\frac{1}{2}\,b^{-(q+1)/2}\,\Gamma\!\left(\frac{q+1}{2}\right).
\end{equation}
Dividing the case $q=\beta+1$ by the case $q=\beta$ gives the mean, which must be one:
\begin{equation}
1=\langle s\rangle=\frac{1}{\sqrt b}\,\frac{\Gamma\!\left(\frac{\beta+2}{2}\right)}{\Gamma\!\left(\frac{\beta+1}{2}\right)}
\quad\Longrightarrow\quad
b=\left[\frac{\Gamma\!\left(\frac{\beta+2}{2}\right)}{\Gamma\!\left(\frac{\beta+1}{2}\right)}\right]^2 .
\end{equation}
Normalisation, the case $q=\beta$, then gives
\begin{equation}
a=\frac{2\,b^{(\beta+1)/2}}{\Gamma\!\left(\frac{\beta+1}{2}\right)}
=\frac{2\,\Gamma\!\left(\frac{\beta+2}{2}\right)^{\beta+1}}{\Gamma\!\left(\frac{\beta+1}{2}\right)^{\beta+2}} .
\end{equation}

For the width I integrate a total derivative. Since $s^{\beta+1}e^{-bs^2}$ vanishes at both ends,
\begin{equation}
0=a\int_0^\infty\frac{d}{ds}\left(s^{\beta+1}e^{-bs^2}\right)ds=(\beta+1)-2b\langle s^2\rangle .
\end{equation}
With $\langle s\rangle=1$ the variance is
\begin{equation}
\sigma^2=\langle s^2\rangle-1=\frac{\beta+1}{2b}-1 .
\end{equation}
No free parameter remains once $i$ and the reading of $w$ are chosen.

The fraction of zones below a size $s_0$ follows from the same substitution:
\begin{equation}
\Phi(s_0)=\int_0^{s_0}P(s)\,ds=\frac{\gamma\!\left(\frac{\beta+1}{2},\,bs_0^2\right)}{\Gamma\!\left(\frac{\beta+1}{2}\right)},
\end{equation}
where $\gamma(p,x)=\int_0^x t^{p-1}e^{-t}\,dt$ is the lower incomplete gamma function.

\subsection*{Illustration: model Ge islands on Si$(0\,0\,1)$}

I assume a critical size $i=1$ and a mean zone area $\langle A\rangle=2000\ \mathrm{nm}^2$. Both are parameters of the model, and the results computed from them are predictions of the model. The whole-zone exponent is $\beta=3$, which gives
\begin{equation}
b=1.77,\qquad a=6.25,\qquad \sigma^2=0.132,\qquad s_{\mathrm m}=0.921.
\end{equation}
The standard deviation of the zone area is $\sigma\langle A\rangle=726\ \mathrm{nm}^2$.

I now count islands in a square field of side $1000$ nm on a statistically uniform film, assigning each island by its centre. The expected total is the field area divided by $\langle A\rangle$, which is 500. The fraction with a zone smaller than half the mean is $\Phi(1/2)=0.0731$, or 36.5 islands on average.

The mean-field exponent $\beta=2$ gives $\sigma^2=0.178$ and $\Phi(1/2)=0.112$, or 56.0 islands. Counting the whole zone in the nucleation rate thus narrows the distribution and lowers the expected number of small zones in this model.